# Supercell Energies Fix Sums of Exchange Couplings over Periodic Images: a numerical check

```python
"""
Result under test: energies of spin configurations that repeat with a supercell
fix only couplings summed over periodic images. Couplings that alias together
cannot be separated by adding configurations with that same periodicity;
singular values show it. Spin spirals with twisted boundary conditions are not
periodic in this sense and can separate such couplings in the same cell.

Model: square lattice, unit spins, energy per site
  E/N = e0 - (1/2N) sum_i sum_R J(R) s_i.s_(i+R),   J > 0 ferromagnetic.
Unknowns: e0 and J1..J6 (six nearest shells), all in meV.
Lengths are in lattice constants. Energies come from explicit bond sums;
the design matrix comes independently from Fourier weights of the patterns.
"""
from fractions import Fraction
import numpy as np

rng = np.random.default_rng(7)


def orbit(a, b):
    """All lattice vectors related to (a, b) by the square point group."""
    return sorted({(sx * u, sy * v) for u, v in ((a, b), (b, a))
                   for sx in (1, -1) for sy in (1, -1)})


REPRESENTATIVES = [(1, 0), (1, 1), (2, 0), (2, 1), (2, 2), (3, 0)]
SHELLS = [orbit(*r) for r in REPRESENTATIVES]
NAMES = ["e0", "J1", "J2", "J3", "J4", "J5", "J6"]
truth = np.array([20.0, 10.0, -4.0, 2.0, 1.0, -0.5, 1.5])


def bond_energy(pattern, parameters):
    """Energy per site by explicit bond summation; scalar or vector spins."""
    lx, ly = pattern.shape[:2]
    total = 0.0
    for x in range(lx):
        for y in range(ly):
            for coupling, shell in zip(parameters[1:], SHELLS):
                for dx, dy in shell:
                    neighbour = pattern[(x + dx) % lx, (y + dy) % ly]
                    total -= 0.5 * coupling * np.dot(pattern[x, y], neighbour)
    return parameters[0] + total / (lx * ly)


def design(patterns, shells=SHELLS):
    """Rows of coefficients of (e0, couplings), from Fourier weights."""
    patterns = np.asarray(patterns, dtype=float)
    count, lx, ly = patterns.shape
    weights = np.abs(np.fft.fft2(patterns, axes=(1, 2)))**2 / (lx * ly)**2
    qx = 2 * np.pi * np.arange(lx)[:, None] / lx
    qy = 2 * np.pi * np.arange(ly)[None, :] / ly
    columns = [np.ones(count)]
    for shell in shells:
        kernel = -0.5 * sum(np.cos(qx * dx + qy * dy) for dx, dy in shell)
        columns.append(weights.reshape(count, -1) @ kernel.ravel())
    return np.array(columns).T


def singular_rank(matrix):
    values = np.linalg.svd(matrix, compute_uv=False)
    return values, int(np.sum(values > 1e-10 * values[0]))


def all_patterns(length):
    sites = length * length
    bits = (np.arange(2**sites)[:, None] >> np.arange(sites)) & 1
    return (1 - 2 * bits).reshape(-1, length, length)


def stars(length):
    """Symmetry-inequivalent wavevectors of the square supercell mesh."""
    return {tuple(sorted((Fraction(min(i, length - i), length),
                          Fraction(min(j, length - j), length))))
            for i in range(length) for j in range(length)}


# Real-space bond sums against the Fourier form, for several cell shapes.
for shape in ((2, 2), (3, 3), (4, 4), (3, 1), (6, 1), (4, 3)):
    for _ in range(4):
        sample = rng.choice([-1, 1], size=shape)
        assert abs(bond_energy(sample, truth)
                   - (design([sample]) @ truth)[0]) < 1e-10

# Exhaustive Ising sets with many shells: rank equals the number of stars.
many_shells = [orbit(a, b) for a in range(1, 5) for b in range(a + 1)]
full_designs, full_ranks = {}, {}
for length in (2, 3, 4):
    full_designs[length] = design(all_patterns(length), many_shells)
    full_ranks[length] = singular_rank(full_designs[length])[1]
    assert full_ranks[length] == len(stars(length))
joint_rank = singular_rank(np.vstack([full_designs[3], full_designs[4]]))[1]
assert joint_rank == len(stars(3) | stars(4))

# Every Ising pattern of the 4x4 cell leaves the same six-shell ambiguity.
every_row = design(all_patterns(4))
every_rank = singular_rank(every_row)[1]
assert every_rank == 6

# Six ordered patterns, each carrying one wavevector and its negative.
pattern_names = ["FM", "Neel", "stripe", "double stripe",
                 "alternating double stripe", "diagonal double stripe"]
wavevectors = np.pi * np.array([(0, 0), (1, 1), (1, 0), (0.5, 0),
                                (0.5, 1), (0.5, 0.5)])
gx, gy = np.meshgrid(np.arange(4), np.arange(4), indexing="ij")
ordered = [np.where(np.cos(q[0] * gx + q[1] * gy - np.pi / 4) > 0, 1, -1)
           for q in wavevectors]
X = design(ordered)
energies = np.array([bond_energy(p, truth) for p in ordered])
X_values, X_rank = singular_rank(X.T @ X)
X_values = np.linalg.svd(X, compute_uv=False)
assert X_rank == every_rank
null_vector = np.linalg.svd(X)[2][-1]
null_vector = null_vector * np.sign(null_vector[1])
assert np.allclose(null_vector[[0, 2, 3, 4, 5]], 0, atol=1e-10)
assert abs(null_vector[1] + null_vector[6]) < 1e-10
assert np.max(np.abs(every_row @ null_vector)) < 1e-10

# The null direction is also invisible to periodic noncollinear spins.
shifted = truth + 5.0 * np.array([0, -1, 0, 0, 0, 0, 1])
vectors = rng.normal(size=(4, 4, 3))
vectors /= np.linalg.norm(vectors, axis=2, keepdims=True)
assert abs(bond_energy(vectors, truth) - bond_energy(vectors, shifted)) < 1e-10

# Truncated fit: exact for spins of 4x4 period, yet its J1 is a sum.
truncated_values, truncated_rank = singular_rank(X[:, :6])
assert truncated_rank == 6
truncated = np.linalg.lstsq(X[:, :6], energies, rcond=None)[0]
validation = rng.choice([-1, 1], size=(40, 4, 4))
validation_energies = np.array([bond_energy(p, truth) for p in validation])
validation_error = np.max(np.abs(design(validation)[:, :6] @ truncated
                                 - validation_energies))
assert validation_error < 1e-9
assert abs(truncated[1] - (truth[1] + truth[6])) < 1e-9
assert np.allclose(truncated[[0, 2, 3, 4, 5]], truth[[0, 2, 3, 4, 5]])

# Minimum-norm fit: J1+J6 is determined, its split is not; it is halved.
minimum_norm = np.linalg.pinv(X, rcond=1e-10) @ energies
assert np.allclose(X @ minimum_norm, energies)
assert np.allclose(minimum_norm[[1, 6]], (truth[1] + truth[6]) / 2)

# Eight patterns, distinct up to global reversal, all of 2x2 period.
small = [p for p in all_patterns(2) if p[0, 0] == 1]
poor_patterns = [np.tile(p, (2, 2)) for p in small]
P = design(poor_patterns)
poor_energies = np.array([bond_energy(p, truth) for p in poor_patterns])
poor_rank = singular_rank(P)[1]
poor_values = np.linalg.svd(P, compute_uv=False)
poor_fit = np.linalg.pinv(P, rcond=1e-10) @ poor_energies
resolution = np.linalg.pinv(P, rcond=1e-10) @ P
combinations = np.array([[0, 1, 0, 0, 2, 0, 1],
                         [0, 0, 1, 0, 0, 0, 0],
                         [1, 0, 0, -2, 0, -2, 0]], dtype=float)
assert poor_rank == 3
assert np.allclose(combinations @ resolution, combinations)
assert np.allclose(combinations @ poor_fit, combinations @ truth)
for index in (0, 1, 3, 4, 5, 6):
    assert np.linalg.norm(resolution[index] - np.eye(7)[index]) > 0.1

# Four-state energy differences give couplings summed over images.
background = rng.choice([-1, 1], size=(4, 4))
four_state = {}
for d in REPRESENTATIVES[:5]:
    difference = 0.0
    for a in (1, -1):
        for b in (1, -1):
            state = background.copy()
            state[0, 0], state[d] = a, b
            difference += a * b * state.size * bond_energy(state, truth)
    four_state[d] = -difference / 4
expected_sums = [truth[1] + truth[6], truth[2], 2 * truth[3],
                 2 * truth[4], 4 * truth[5]]
assert np.allclose(list(four_state.values()), expected_sums)

# One period-three stripe removes the ambiguity of the six-shell model.
stripe3 = np.array([[1], [1], [-1]])
new_row = design([stripe3])
new_energy = bond_energy(stripe3, truth)
overlap = (new_row @ null_vector)[0]
assert abs(overlap) > 0.1
Y = np.vstack([X, new_row])
Y_values, Y_rank = singular_rank(Y)
assert Y_rank == 7
data = np.append(energies, new_energy)
complete = np.linalg.solve(Y, data)
assert np.allclose(complete, truth)

# Prediction for a period-six stripe, which no fit has seen.
stripe6 = np.array([[1], [1], [1], [-1], [-1], [-1]])
row6 = design([stripe6])[0]
true6 = bond_energy(stripe6, truth)
predictions = [row6[:6] @ truncated, row6 @ minimum_norm, row6 @ complete]
assert abs(predictions[0] - true6) > 0.5
assert abs(predictions[1] - true6) > 0.5
assert abs(predictions[2] - true6) < 1e-9

# Error bars for independent energy noise, checked by random sampling.
noise = 0.1
covariance = noise**2 * np.linalg.inv(Y.T @ Y)
errors = np.sqrt(np.diag(covariance))
sum_error = np.sqrt(covariance[1, 1] + covariance[6, 6] + 2 * covariance[1, 6])
noisy = data[:, None] + noise * rng.normal(size=(7, 40000))
samples = np.linalg.solve(Y, noisy)
assert np.allclose(samples.std(axis=1), errors, rtol=0.03)
assert abs((samples[1] + samples[6]).std() / sum_error - 1) < 0.03


def show(values, digits=3):
    return " ".join(f"{v + 0.0:.{digits}f}" for v in np.round(values, digits))


print("Unknowns in order:", " ".join(NAMES))
print("True parameters (meV):", show(truth))
print("Shell distances J1..J6 (lattice constants):",
      show([np.hypot(*r) for r in REPRESENTATIVES]))
print("Shell sizes J1..J6 (neighbours):", *[len(s) for s in SHELLS])
for length in (2, 3, 4):
    print(f"Rank of all Ising patterns, {length}x{length} cell, many shells:",
          full_ranks[length])
print("Joint rank of all Ising patterns, 3x3 and 4x4 cells:", joint_rank)
print("Ising patterns enumerated in 4x4 cell:", len(every_row))
print("Their rank for the 7 unknowns:", every_rank)
print("Design rows (dimensionless) and energies (meV/site):")
for name, row, energy in zip(pattern_names, X, energies):
    print(f" {name}: {show(row, 0)} | E = {energy:.3f}")
print("Singular values, 6 patterns, 7 unknowns:", show(X_values))
print("Null vector:", show(null_vector))
print("Singular values without J6:", show(truncated_values))
print("Truncated fit e0,J1..J5 (meV):", show(truncated))
print("Validation patterns in 4x4 cell:", len(validation))
print("Validation error below 1e-9 meV/site:", validation_error < 1e-9)
print("Minimum-norm fit (meV):", show(minimum_norm))
print("2x2-period patterns:", len(P), " rank:", poor_rank)
print("Their singular values:", show(poor_values))
print("Their minimum-norm fit (meV):", show(poor_fit))
print("Determined J1+2J4+J6, J2, e0-2J3-2J5 (meV):",
      show(combinations @ poor_fit))
for d, value in four_state.items():
    print(f"Four-state result for d={d} (meV): {value:.3f}")
print("Period-3 stripe row:", show(new_row[0]))
print(f"Period-3 stripe energy (meV/site): {new_energy:.3f}")
print(f"Its row times null vector: {overlap:.3f}")
print("Singular values with this stripe:", show(Y_values))
print("Complete fit (meV):", show(complete))
print("Period-6 stripe row:", show(row6))
print(f"Period-6 stripe true energy (meV/site): {true6:.3f}")
for name, value in zip(("truncated", "minimum-norm", "complete"), predictions):
    print(f" {name} prediction, error (meV/site):",
          show([value, value - true6]))
print(f"Assumed energy noise (meV/site): {noise:.3f}")
print("Standard errors, complete fit (meV):", show(errors))
print(f"Standard error of J1+J6 (meV): {sum_error:.3f}")
print("PASS")
```

Output:

```
Unknowns in order: e0 J1 J2 J3 J4 J5 J6
True parameters (meV): 20.000 10.000 -4.000 2.000 1.000 -0.500 1.500
Shell distances J1..J6 (lattice constants): 1.000 1.414 2.000 2.236 2.828 3.000
Shell sizes J1..J6 (neighbours): 4 4 4 8 4 4
Rank of all Ising patterns, 2x2 cell, many shells: 3
Rank of all Ising patterns, 3x3 cell, many shells: 3
Rank of all Ising patterns, 4x4 cell, many shells: 6
Joint rank of all Ising patterns, 3x3 and 4x4 cells: 8
Ising patterns enumerated in 4x4 cell: 65536
Their rank for the 7 unknowns: 6
Design rows (dimensionless) and energies (meV/site):
 FM: 1 -2 -2 -2 -4 -2 -2 | E = -2.000
 Neel: 1 2 -2 -2 4 -2 2 | E = 52.000
 stripe: 1 0 2 -2 0 -2 0 | E = 9.000
 double stripe: 1 -1 0 0 2 2 -1 | E = 9.500
 alternating double stripe: 1 1 0 0 -2 2 1 | E = 28.500
 diagonal double stripe: 1 0 0 2 0 -2 0 | E = 25.000
Singular values, 6 patterns, 7 unknowns: 7.050 5.649 3.488 3.210 3.074 2.113
Null vector: 0.000 0.707 0.000 0.000 0.000 0.000 -0.707
Singular values without J6: 6.649 5.649 3.488 3.074 2.406 2.113
Truncated fit e0,J1..J5 (meV): 20.000 11.500 -4.000 2.000 1.000 -0.500
Validation patterns in 4x4 cell: 40
Validation error below 1e-9 meV/site: True
Minimum-norm fit (meV): 20.000 5.750 -4.000 2.000 1.000 -0.500 5.750
2x2-period patterns: 8  rank: 3
Their singular values: 8.485 6.928 4.000 0.000 0.000 0.000 0.000
Their minimum-norm fit (meV): 1.889 2.250 -4.000 -3.778 4.500 -3.778 2.250
Determined J1+2J4+J6, J2, e0-2J3-2J5 (meV): 13.500 -4.000 17.000
Four-state result for d=(1, 0) (meV): 11.500
Four-state result for d=(1, 1) (meV): -4.000
Four-state result for d=(2, 0) (meV): 4.000
Four-state result for d=(2, 1) (meV): 2.000
Four-state result for d=(2, 2) (meV): -2.000
Period-3 stripe row: 1.000 -0.667 0.667 -0.667 1.333 0.667 -2.000
Period-3 stripe energy (meV/site): 7.333
Its row times null vector: 0.943
Singular values with this stripe: 7.054 5.652 4.229 3.471 3.098 2.202 0.684
Complete fit (meV): 20.000 10.000 -4.000 2.000 1.000 -0.500 1.500
Period-6 stripe row: 1.000 -1.333 -0.667 -0.667 0.000 0.667 0.000
Period-6 stripe true energy (meV/site): 7.667
 truncated prediction, error (meV/site): 5.667 -2.000
 minimum-norm prediction, error (meV/site): 13.333 5.667
 complete prediction, error (meV/site): 7.667 0.000
Assumed energy noise (meV/site): 0.100
Standard errors, complete fit (meV): 0.046 0.113 0.031 0.029 0.020 0.023 0.094
Standard error of J1+J6 (meV): 0.040
PASS
```
